# Contact Hyperfine Coupling Needs More Than a Smooth Pseudopotential Spin Density

**Q:** I have a pseudopotential calculation of a paramagnetic defect in SiC. The spin density is converged, so I read its value at a carbon nucleus and insert it in the contact formula. The pseudopotential reproduces the valence electrons, and the unpaired electrons are valence electrons. What could be missing?

**A:** Let us first see which density the formula asks for. Take a spherical magnetization $M(r)\hat z$ that vanishes at infinity. Its bound current is

$$
\mathbf J=\nabla\times(M\hat z)=M'(r)\,\hat r\times\hat z=-M'(r)\sin\theta\,\hat\phi .
$$

In the Biot–Savart law the vector from a current element to the origin is $-r\hat r$. Since $\hat\phi\times(-\hat r)=-\hat\theta$, whose $z$ component is $+\sin\theta$,

$$
B_z(0)=\frac{\mu_0}{4\pi}\int\frac{-M'\sin^2\theta}{r^2}\,d^3r
=-\frac{\mu_0}{4\pi}\,2\pi\,\frac43\int_0^\infty M'\,dr
=\frac23\mu_0M(0).
$$

The factor $4/3$ is $\int_0^\pi\sin^3\theta\,d\theta$. The field at a point nucleus thus depends on the magnetization at that point, however the rest is distributed.

**Q:** A defect orbital is not spherical.

**A:** The isotropic coupling is the average over all orientations of the spatial density at fixed spin direction. That average is spherical and has the same value at the origin. What it removes is the anisotropic dipolar coupling.

Let $\rho_s=\rho_\uparrow-\rho_\downarrow$ in the state $M_S=S$. The density of $s_z$ is $\rho_s/2$, so $M=-g_e\mu_B\rho_s/2$ with $g_e>0$. The nuclear moment is $g_n\mu_NI_z$, and its energy is

$$
E=-g_n\mu_NI_zB_z(0)=\frac{\mu_0}{3}g_e\mu_Bg_n\mu_N\rho_s(0)I_z .
$$

The spin Hamiltonian $hA\,\mathbf S\cdot\mathbf I$ gives $hASI_z$ in the same state. Hence

$$
A=\frac{\mu_0}{3hS}\,g_e\mu_Bg_n\mu_N\,\rho_s(0). \tag{1}
$$

For hydrogen, $\rho_s(0)=1/(\pi a_0^3)=2148$ nm$^{-3}$ and $S=1/2$, which gives 1423 MHz; the measured splitting is roughly 1400 MHz. With the proton value $g_n=5.586$, the same numbers turn (1) into

$$
A\simeq0.0593\,\frac{g_n}{S}\,\rho_s(0)\ \text{MHz},\qquad \rho_s\text{ in nm}^{-3}. \tag{2}
$$

This is a non-relativistic formula for the physical electron density at a point nucleus. A pseudopotential replaces that density near the nucleus.

**Q:** It replaces the wave function only inside a small core radius. A norm-conserving pseudopotential even keeps the charge in there.

**A:** It keeps the integral of the charge, not its value at the centre. I shall use Hartree atomic units for the radial equations. Write an orbital as $R(r)Y_{lm}$ with $u=rR$. Near the origin $R\propto r^l$, so only $s$ waves reach the nucleus, where

$$
|\psi(0)|^2=\frac{R(0)^2}{4\pi}=\frac{u'(0)^2}{4\pi}.
$$

For an all-electron $s$ wave, the terms of the radial equation that diverge as $1/r$ must cancel:

$$
-\frac12\,\frac{2R'}{r}-\frac ZrR=\text{finite}
\quad\Rightarrow\quad R'(0)=-ZR(0).
$$

The physical wave has a cusp. A smooth wave can instead be written inside $r_c$ as $\tilde u=re^{p(r)}$, with

$$
p(r)=q(r)+c\left(1-\frac{r^2}{r_c^2}\right)^4 ,
$$

where $q$ is an even polynomial of degree six. Its four coefficients match the value and first three derivatives of $\ln(u/r)$ at $r_c$. The term with $c$ vanishes there together with its first three derivatives, so $c$ is free to set the enclosed norm. That norm rises steadily with $c$, so there is no second solution. Everything is now used up, and $\tilde R(0)=e^{p(0)}$ is whatever results. No condition has tied it to $R(0)$.

The potential follows by differentiating twice:

$$
\tilde u'=\left(\frac1r+p'\right)\tilde u,\qquad
\tilde u''=\left[\left(\frac1r+p'\right)^2-\frac1{r^2}+p''\right]\tilde u
=\left(p''+p'^2+\frac{2p'}r\right)\tilde u .
$$

Since $-\tfrac12\tilde u''+\tilde v\tilde u=\epsilon\tilde u$,

$$
\tilde v=\epsilon+\frac12\left(p''+p'^2+\frac{2p'}r\right).
$$

Because $p$ is even, $p'/r$ is finite at the origin. The Coulomb singularity has gone, and the cusp with it.

**Q:** Then what does norm conservation buy?

**A:** Correct scattering near the reference energy. Let a dot denote $\partial/\partial E$. Differentiating $-\tfrac12u''+Vu=Eu$ gives

$$
-\tfrac12\dot u''+V\dot u=E\dot u+u .
$$

Multiply this by $u$, subtract $\dot u$ times the original equation, and integrate from 0, where $u$ and $\dot u$ vanish, to $r_c$:

$$
-\frac12\left(u\dot u'-\dot uu'\right)_{r_c}=\int_0^{r_c}u^2dr
\quad\Rightarrow\quad
\frac{\partial}{\partial E}\left(\frac{u'}u\right)_{r_c}
=-\frac2{u(r_c)^2}\int_0^{r_c}u^2dr .
$$

Equal norms make the true and smooth logarithmic slopes agree to first order in energy. That helps bonding outside the core. It says nothing about $u'(0)$.

**Q:** How large is the discrepancy? Perhaps a smaller core radius or a finer grid cures it.

**A:** A finer grid converges to the smooth value, which is the wrong target. For the radius, consider free carbon and silicon atoms, the constituents of SiC. I solved the spherical Kohn–Sham equations by diagonalization on a radial grid, using the local spin-density approximation (LSDA) with Slater exchange and VWN correlation. The reference atom is spin-paired $s^2p^2$, and its valence $s$ wave was pseudized as above.

To imitate a changed environment, I then added the same outer wall to the all-electron and smooth problems, holding the screening potential fixed. The wall is $0.2(r-r_w)^3$ hartree, with $r$ in bohr, beyond the largest core radius $r_w$ used for that atom, and zero inside. It raises the valence $s$ level by 1.27 eV in carbon and 1.56 eV in silicon. The densities at the nucleus per electron are, in nm$^{-3}$:

| Atom, $r_c$ (nm) | Smooth | All-electron |
|---|---:|---:|
| C, 0.057 | 167 | 24,552 |
| C, 0.070 | 241 | 24,552 |
| C, 0.081 | 336 | 24,552 |
| Si, 0.090 | 34 | 40,449 |
| Si, 0.099 | 42 | 40,449 |
| Si, 0.110 | 60 | 40,449 |

The carbon value is too small by a factor between 73 and 147, the silicon value by a factor between about 680 and 1200. Within each atom the physical state is the same in every row, yet the smooth value changes by a factor of 2.0 in carbon and 1.8 in silicon. A quantity that depends on the choice of $r_c$ in this way cannot be the observable. Over the radii shown, a smaller one even lowers the smooth value, away from the true one. At still smaller radii the trend reverses and the smooth value rises steeply; in carbon it overshoots the true value rather than settling on it. Other pseudizations will give other numbers. If the bare Coulomb potential is kept, as is possible for hydrogen, this particular objection does not arise.

**Q:** Could I multiply by the atomic ratio of true to smooth density?

**A:** That is the simplest reconstruction, and its assumption becomes visible in the general one. Inside the sphere, choose pairs of partial waves: true $\phi_i$ and smooth $\tilde\phi_i$, which join at $r_c$. If

$$
\tilde\psi=\sum_ia_i\tilde\phi_i,\qquad \psi=\sum_ia_i\phi_i ,
$$

the same coefficients serve both expansions, because both waves must continue into the same outer function. Subtracting the expansions gives

$$
\psi(0)=\tilde\psi(0)+\sum_i a_i\left[\phi_i(0)-\tilde\phi_i(0)\right]. \tag{3}
$$

To find $a_i$, multiply the smooth expansion by $\tilde\phi_j$ and integrate over the sphere:

$$
\langle\tilde\phi_j|\tilde\psi\rangle=\sum_iB_{ji}a_i,\quad
B_{ji}=\langle\tilde\phi_j|\tilde\phi_i\rangle
\quad\Rightarrow\quad
a_i=\sum_j(B^{-1})_{ij}\langle\tilde\phi_j|\tilde\psi\rangle .
$$

This is the on-site idea of the projector augmented-wave (PAW) method. If $\tilde\psi=a\tilde\phi$ throughout the sphere, (3) reduces to

$$
\psi(0)=a\tilde\phi(0)+a[\phi(0)-\tilde\phi(0)]
=\frac{\phi(0)}{\tilde\phi(0)}\tilde\psi(0).
$$

So the fixed ratio assumes that the environment changes only the amplitude of the wave in the sphere, not its shape.

**Q:** Does the shape matter in practice?

**A:** In the walled atoms it matters at the level of per cent. One partial wave was taken at the atomic valence energy, the second 0.3 hartree, or 8.2 eV, higher. The one-wave entries use a coefficient $a$ projected from the whole sphere and the actual $\tilde\psi(0)$; they would equal the fixed-ratio result only if the shape were unchanged, so the error of the fixed ratio differs from theirs: at the middle radii it is high by about 1.6% in carbon and 4.5% in silicon. At the middle radius of each atom, (3) gives:

| Atom | One wave (nm$^{-3}$) | Two waves (nm$^{-3}$) | All-electron (nm$^{-3}$) |
|---|---:|---:|---:|
| C | 24,149 | 24,540 | 24,552 |
| Si | 39,606 | 40,383 | 40,449 |

Relative to the all-electron density, one wave is low by 1.6% in carbon and 2.1% in silicon. Two waves are low by 0.05% and 0.16%. Over all three radii, the two-wave error stays below 0.15% in carbon and 0.4% in silicon. The dependence on $r_c$ has nearly disappeared, as it should for a physical quantity. With finitely many partial waves the reconstruction remains approximate.

**Q:** These are densities per electron. What would I see for a dangling bond?

**A:** Use the $sp^3$ quintet of the free atom: four parallel electrons, one in each of four equivalent hybrids, with $S=2$. Each hybrid has one-quarter $s$ weight, and the $p$ parts vanish at the nucleus. The direct valence contribution is therefore

$$
\frac{\rho_s(0)}S=\frac{4\times\frac14|\psi_s(0)|^2}{2}
=\frac12|\psi_s(0)|^2 .
$$

One hybrid alone, with $S=1/2$, gives $\tfrac14|\psi_s(0)|^2/(1/2)$, which is the same. The direct coupling of the quintet is thus that of one electron in one ideal $sp^3$ hybrid, if the radial $s$ wave is unchanged. A real dangling bond on a bonded atom falls well below this ideal: a methyl radical held at tetrahedral angles has a total $^{13}$C coupling of only about 290 MHz in LSDA.

I take rough nuclear factors $g_n=1.4$ for $^{13}$C and $-1.1$ for $^{29}$Si. As a first estimate, the reference carbon atom has an all-electron valence $s$ density of 20,979 nm$^{-3}$, so (2) gives

$$
A\simeq0.0593\times\frac{1.4}{2}\times20{,}979\simeq871\ \text{MHz}.
$$

Solving the quintet self-consistently changes the $s$ wave and raises this to 905 MHz. For the smooth calculation I added the change in the all-electron spin-up potential, from reference atom to quintet, to the pseudopotential, and used the middle core radius:

| Valence coupling (MHz) | $^{13}$C | $^{29}$Si |
|---|---:|---:|
| Smooth | 8.5 | −1.1 |
| Reconstructed, two waves | 900 | −1079 |
| All-electron | 905 | −1084 |

The negative silicon sign comes from $g_n$; the valence spin density is positive. Reconstruction misses about 0.5% of the all-electron valence value. Here the potential changes inside the sphere as well, while the partial waves still belong to the reference atom. A miss of this size is comparable with the effect of reference-atom core orbitals mixed into the all-electron valence wave. That admixture belongs to the division into core and valence discussed below, so the miss is not purely an error of the reconstruction.

**Q:** Then a PAW calculation with its usual frozen core settles the matter?

**A:** It settles most of the valence part. A frozen, spin-paired core has $\rho_\uparrow=\rho_\downarrow$ by assumption. In the real atom the unpaired valence electrons make the exchange-correlation potential different for the two spins, and the core orbitals respond.

Let $V_{\uparrow,\downarrow}=\bar V\pm\Delta V/2$, and let $\psi_k,\epsilon_k$ be the $s$ states in $\bar V$. First-order perturbation theory for a core orbital $c$ gives

$$
\psi_c^{\uparrow,\downarrow}=\psi_c\pm\delta_c,\qquad
\delta_c=\frac12\sum_{k\ne c}\psi_k\frac{\langle k|\Delta V|c\rangle}{\epsilon_c-\epsilon_k}.
$$

For real orbitals $(\psi_c+\delta_c)^2-(\psi_c-\delta_c)^2=4\psi_c\delta_c$, so

$$
\rho_s^{\rm core}(0)=2\sum_{c}\psi_c(0)\sum_{k\ne c}
\psi_k(0)\frac{\langle k|\Delta V|c\rangle}{\epsilon_c-\epsilon_k}. \tag{4}
$$

The factor $\psi_c(0)$ is large, which is why a small distortion can count. The sign is not fixed in advance, because $\psi_k(0)\langle k|\Delta V|c\rangle$ can have either sign.

In the quintets, the difference between the self-consistent core densities contributes −103 MHz for carbon and +29 MHz for silicon. Equation (4), summed over all $s$ states of the radial grid, reproduces both to within 0.1%. It uses the self-consistent $\Delta V$, so it confirms the mechanism; it does not predict $\Delta V$ from a frozen core. Both core spin densities are negative, since $g_n<0$ turns the silicon coupling positive. The totals are

$$
A_{\rm C}=905-103=802\ \text{MHz},\qquad
A_{\rm Si}=-1084+29\simeq-1055\ \text{MHz}.
$$

Stopping at the reconstructed valence value would overestimate the magnitude by 12% of the total in carbon and 2% in silicon.

**Q:** So core polarization is a modest correction.

**A:** It is modest here because a direct $s$ contribution dominates. Now take the $s^2p^2$ triplet with $S=1$. The unpaired electrons are in $p$ orbitals, so the direct contact term is zero. What remains is polarization of the paired $s$ shells:

| Triplet coupling (MHz) | $^{13}$C | $^{29}$Si |
|---|---:|---:|
| Valence $s$ polarization | 149 | −3.5 |
| Core polarization | −154 | 38.8 |
| Total | −5 | 35.3 |

In silicon the core entry, in this division into shells, is about as large as the total. In carbon two large terms nearly cancel.

**Q:** Would a frozen-core calculation then report 149 MHz for carbon?

**A:** That does not follow, because the division depends on the choice of orbitals. Consider the mixing of 1s and 2s by $\Delta V$. In (4) it contributes to the 1s density with denominator $\epsilon_{1s}-\epsilon_{2s}$. The analogous contribution to the 2s density has the same numerator and the opposite denominator:

$$
\frac1{\epsilon_{1s}-\epsilon_{2s}}+\frac1{\epsilon_{2s}-\epsilon_{1s}}=0 .
$$

When both shells are filled in both spin channels, this part cancels in the total but shifts the separate entries by equal and opposite amounts. I have not separated how much of 149 and −154 MHz it accounts for. The total density is independent of such mixing; the labels "core" and "valence" are not. A core correction must therefore be added consistently with the valence orbitals, or all electrons must be relaxed together.

**Q:** How far should I trust the totals themselves?

**A:** For the carbon quintet I repeated the calculation in a large Gaussian basis. LSDA gives 799 MHz there, against 802 MHz on the radial grid. Unrestricted Hartree–Fock, which has full exchange but no correlation, gives 819 MHz, 2.4% above LSDA in the same basis. Its core entry is −40 MHz instead of −102 MHz, so the division changes far more than the sum. Neither method is exact. For the carbon triplet even the sign depends on the method: unrestricted Hartree–Fock gives about +44 MHz where LSDA gives −5 MHz.

Relativity is a small correction for these nuclei, though in silicon it is comparable with the core term of the quintet. For a hydrogen-like 1s state, the Dirac radial functions are $G\propto r^\gamma e^{-Zr}$ and $F=-[(1-\gamma)/(Z\alpha)]G$, with $\gamma=\sqrt{1-(Z\alpha)^2}$ and $\alpha$ the fine-structure constant. The coupling is proportional to $\int GF\,r^{-2}dr$. Numerical integration puts it above its non-relativistic limit by 0.3% for carbon and 1.6% for silicon. These figures indicate the scale; they are not corrections for the valence 2s and 3s waves.

**Q:** And my defect in SiC? Should I expect 800 MHz on a carbon neighbour?

**A:** No. That number comes from the free-atom quintet, whose direct part equals that of one electron confined to one ideal hybrid. Take the negatively charged silicon vacancy, with $S=3/2$. In a simple picture its three unpaired electrons share four carbon hybrids, so each hybrid carries spin population $3/4$. With one-quarter $s$ weight,

$$
\frac{\rho_s(0)}S=\frac{\frac34\times\frac14|\psi_s(0)|^2}{3/2}
=\frac18|\psi_s(0)|^2 ,
$$

one-quarter of the single-hybrid value. If polarization scales in the same proportion, the estimate is $802/4\simeq200$ MHz. The measured isotropic couplings of these carbon neighbours are roughly some tens of MHz, several times smaller. The picture assumes ideal $sp^3$ hybrids and no spin beyond the four neighbours. It also leaves out the polarization of the paired electrons in the carbon atom's other bonds, which the quintet does not have. Even at tetrahedral angles a bonded carbon radical lies far below 802 MHz; a quarter of the methyl figure above is about 70 MHz. Relaxation also changes the $s$ weight, and the real orbitals spread into the crystal; the atomic calculation cannot apportion the reduction among these causes. The defect calculation must supply that outer wave function, which is what your pseudopotential is good for. The value at the nucleus then needs all-electron reconstruction, and the core response has to be included or shown to be small for the state in question.
